\section*{Cooling a thermionic contact from 300 K to 77 K}

\section*{Problem}

Electrons cross a metal--semiconductor contact only by thermionic emission over a uniform barrier $\phi=0.10$ eV. The barrier is measured from the metal Fermi level to its top. The Richardson constant is $A=112\ \mathrm{A\,cm^{-2}\,K^{-2}}$, and $\phi$ and $A$ are the same at both temperatures. The specific contact resistivity is
\begin{equation}
\rho_c=\left(\frac{dJ}{dV}\right)^{-1}_{V=0},
\end{equation}
where $J$ is the current density and $V$ the voltage across the contact alone. By what factor does $\rho_c$ change when the contact is cooled from $T_1=300$ K to $T_2=77$ K?

\section*{A tempting solution}

An electron needs the energy $\phi$ to cross, so the conductance should follow the Boltzmann factor $e^{-\phi/k_BT}$ and the resistivity its inverse. Then
\begin{equation}
\frac{\rho_c(T_2)}{\rho_c(T_1)}\overset{?}{=}
\exp\left[\frac{\phi}{k_B}\left(\frac1{T_2}-\frac1{T_1}\right)\right].
\end{equation}
The exponents $\phi/k_BT$ are 15.071 at 77 K and 3.868 at 300 K. Their difference is 11.203, which gives a factor of $7.3\times10^4$.

\section*{Where it fails}

The Boltzmann factor gives the probability of having enough energy. The current also depends on how many states lie above the barrier within reach of thermal energies and on how fast their electrons move. Both depend on temperature, so the quantity multiplying the exponential cannot be assumed constant.

Inserting the $T^2$ of the Richardson emission current and taking $\rho_c$ as the inverse of that current does not cure the fault. It would multiply the answer above by $(300/77)^2$ and give $1.1\times10^6$. Resistivity is a voltage divided by a current density, and the voltage scale of the contact, $k_BT/q$, also changes with temperature. The derivative in the definition has to be taken.

\section*{Correct solution}

\subsection*{Current over the barrier}

Let $q>0$ be the elementary charge. Positive $V$ raises the semiconductor Fermi level by $qV$ above that of the metal, and $J$ is positive when electrons flow into the metal. Energies are measured from the metal Fermi level. At the barrier top an electron with wave vector $\mathbf k$ and isotropic effective mass $m$ has energy $\phi+\hbar^2k^2/2m$. For Boltzmann occupation, the current carried towards the metal is
\begin{equation}
J_{s\to m}=\frac{2q}{(2\pi)^3}\int_{k_x>0}d^3k\,\frac{\hbar k_x}{m}\,
\exp\left[-\frac{\phi-qV+\hbar^2k^2/2m}{k_BT}\right].
\end{equation}
The factor 2 counts spin. The integral separates into
\begin{align}
\int_{-\infty}^{\infty}\!\!dk_y\int_{-\infty}^{\infty}\!\!dk_z\,
e^{-\hbar^2(k_y^2+k_z^2)/2mk_BT}&=\frac{2\pi mk_BT}{\hbar^2},\\
\int_0^\infty dk_x\,\frac{\hbar k_x}{m}\,
e^{-\hbar^2k_x^2/2mk_BT}&=\frac{k_BT}{\hbar}.
\end{align}
The second result follows from the substitution $E_x=\hbar^2k_x^2/2m$, for which $(\hbar k_x/m)\,dk_x=dE_x/\hbar$. Multiplying the pieces and using $\hbar=h/2\pi$ gives
\begin{equation}
J_{s\to m}=\frac{qm(k_BT)^2}{2\pi^2\hbar^3}\,e^{-(\phi-qV)/k_BT}
=AT^2e^{-(\phi-qV)/k_BT},\qquad A=\frac{4\pi qmk_B^2}{h^3}.
\end{equation}
One power of $T$ comes from the motion along the contact plane and the other from the motion normal to it.

The metal sends electrons back over the same barrier. At $V=0$ the two currents must cancel, so the return current is $AT^2e^{-\phi/k_BT}$. With $\phi$ fixed relative to the metal Fermi level, it does not depend on $V$. The net current is therefore
\begin{equation}
J=AT^2e^{-\phi/k_BT}\left(e^{qV/k_BT}-1\right).
\label{eq:JV}
\end{equation}

\subsection*{Slope at zero voltage}

Differentiation of the bracket brings down $q/k_BT$, which removes one of the two powers of $T$:
\begin{equation}
\left.\frac{dJ}{dV}\right|_{0}=AT^2e^{-\phi/k_BT}\,\frac{q}{k_BT}
=\frac{qAT}{k_B}\,e^{-\phi/k_BT}.
\end{equation}
Hence
\begin{equation}
\rho_c=\frac{k_B}{qAT}\,e^{\phi/k_BT}.
\label{eq:rho}
\end{equation}
If the barrier height depended smoothly on $V$, the product rule would add a term containing $d\phi/dV$. That term is multiplied by the bracket in Eq.~(\ref{eq:JV}), which vanishes at $V=0$. Only the zero-bias barrier enters $\rho_c$.

\subsection*{The ratio}

Dividing Eq.~(\ref{eq:rho}) at the two temperatures cancels $A$:
\begin{equation}
R=\frac{\rho_c(T_2)}{\rho_c(T_1)}=\frac{T_1}{T_2}
\exp\left[\frac{\phi}{k_B}\left(\frac1{T_2}-\frac1{T_1}\right)\right].
\label{eq:R}
\end{equation}
With the numbers of the problem,
\begin{equation}
R=3.896\times7.332\times10^4=2.86\times10^5,
\end{equation}
or roughly $3\times10^5$. The tempting solution was too small by the factor $T_1/T_2=3.9$, and the version with $T^2$ was too large by the same factor.

The separate resistivities follow from $k_B/q=8.617\times10^{-5}$ V/K:
\begin{align}
\rho_c(300\ \mathrm K)&=\frac{8.617\times10^{-5}}{112\times300}\,e^{3.868}
=1.23\times10^{-7}\ \Omega\,\mathrm{cm^2},\\
\rho_c(77\ \mathrm K)&=\frac{8.617\times10^{-5}}{112\times77}\,e^{15.071}
=3.51\times10^{-2}\ \Omega\,\mathrm{cm^2}.
\end{align}
A numerical sum of the current over $\mathbf k$, differentiated by a small voltage step, gives the same ratio, $2.857\times10^5$.

The rise is uneven in temperature because the exponent contains $1/T$. Cooling from 300 K to 150 K raises $\rho_c$ to $1.17\times10^{-5}\ \Omega\,\mathrm{cm^2}$, a factor of about 96. Cooling on to 77 K, nearly another halving of $T$, contributes a factor of about 3000.

\section*{Sensitivity and limits}

\subsection*{Barrier height}

From Eq.~(\ref{eq:R}),
\begin{equation}
\frac{d\ln R}{d\phi}=\frac1{k_B}\left(\frac1{T_2}-\frac1{T_1}\right)
=112\ \mathrm{eV^{-1}}.
\end{equation}
Its numerical agreement with $A$ is accidental. A change of 0.01 eV multiplies or divides $R$ by $e^{1.12}\approx3.1$: the ratio is $9.3\times10^4$ for 0.09 eV and $8.8\times10^5$ for 0.11 eV. If the barrier is uncertain by 10 meV, only the order of magnitude of $R$ is meaningful. This holds for a shift common to both temperatures. A barrier 10 meV higher at 77 K alone multiplies $R$ by 4.5. The band gap of silicon widens by about 42 meV between 300 K and 77 K (common fits give 41.5 to 43.3 meV), and a barrier that followed this change fully would multiply $R$ by 500 to 700; what share a real barrier follows depends on the contact.

\subsection*{Fermi statistics and a vanishing barrier}

With Fermi occupation $f(E)=1/(e^{E/k_BT}+1)$ at $V=0$, the integral over motion along the plane changes the current to
\begin{equation}
J_{s\to m}=\frac{AT}{k_B}\int_\phi^\infty dE_x\,
\ln\left[1+e^{-(E_x-qV)/k_BT}\right],
\end{equation}
where $E_x$ now includes the barrier energy. The voltage derivative of the logarithm at $V=0$ is $(q/k_BT)f(E_x)$, so
\begin{equation}
\left.\frac{dJ}{dV}\right|_0=\frac{qA}{k_B^2}\int_\phi^\infty f(E_x)\,dE_x
=\frac{qAT}{k_B}\ln\left(1+e^{-\phi/k_BT}\right).
\label{eq:fermi}
\end{equation}
For $\phi\gg k_BT$ the logarithm reduces to $e^{-\phi/k_BT}$. Here the correction raises $\rho_c$ by 1\% at 300 K and is negligible at 77 K, so it lowers $R$ by 1\%. For $\phi=0$ the logarithm is $\ln2$ at every temperature, and $R=T_1/T_2=3.9$. The prefactor remains when the activation energy is gone.

\subsection*{Finite voltage}

Equation~(\ref{eq:JV}) is linear only for $|V|\ll k_BT/q$. For positive $V$ the current exceeds Ohm's law by 10\% at 4.85 mV at 300 K, but already at 1.25 mV at 77 K. In the other direction it saturates at $AT^2e^{-\phi/k_BT}=(k_BT/q)/\rho_c$, which at 77 K is $6.635\ \mathrm{mV}/(0.0351\ \Omega\,\mathrm{cm^2})\approx0.19\ \mathrm{A\,cm^{-2}}$. The product of the current density and the zero-bias $\rho_c$ gives the voltage drop only far below this value: it is off by about 10\% at one fifth of it in either direction, and in reverse the true drop is 39\% larger at one half. The saturation itself relies on a fixed $\phi$; with image-force lowering the reverse current keeps rising with voltage.

\section*{Can a silicon contact be purely thermionic?}

\subsection*{Tunnelling}

In n-type silicon with donor density $N$, a depleted layer has a parabolic barrier. Let $u$ be its height above the bulk band edge, in joules, and $W=\sqrt{2\varepsilon u/q^2N}$ its width, with $\varepsilon$ the permittivity. At the bulk band edge the WKB exponent is
\begin{equation}
2\int_0^W\frac{\sqrt{2mu}}{\hbar}\left(1-\frac xW\right)dx
=\frac{\sqrt{2mu}\,W}{\hbar}=\frac{u}{E_{00}},\qquad
E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}}.
\end{equation}
Here $m$ is the mass for motion through the barrier. Including the transmission below the barrier top in the integral of Eq.~(\ref{eq:fermi}) gives the following estimates at 77 K. They use valley masses of $0.19$ and $0.92$ electron masses on a (100) surface, relative permittivity 11.7 and complete donor ionization, with $\phi$ held at 0.10 eV.

\begin{center}
\begin{tabular}{ccc}
$N$ (cm$^{-3}$) & $E_{00}$, light mass (meV) & $\rho_c$ divided by\\
$10^{15}$ & 0.39 & 1.4\\
$10^{16}$ & 1.25 & 2.5\\
$10^{17}$ & 3.9 & 15\\
$10^{18}$ & 12.5 & $3.4\times10^3$
\end{tabular}
\end{center}

Complete ionization overstates the effect at 77 K, where donors freeze out. For a single donor level of spin degeneracy 2 about 45 meV below the band edge, the ground state of phosphorus, only about 35\% of the donors in the neutral bulk are ionized at $10^{16}\ \mathrm{cm^{-3}}$ and about 4\% at $10^{18}\ \mathrm{cm^{-3}}$ (about 6\% if the level is lowered to 41 meV at that density). Solving Poisson's equation with partial ionization and mobile electrons gives a thicker barrier and factors of about 1.4, 2.2, 8 and $2\times10^2$ for the four rows. Including the excited valley-orbit levels of phosphorus, about 12 meV higher, lowers the ionization at $10^{16}\ \mathrm{cm^{-3}}$ to about 28\% and the last factor to about $1.3\times10^2$. The last entry of the table is therefore uncertain by a factor of ten or more.

The factor of 2.5 at $10^{16}\ \mathrm{cm^{-3}}$ may seem large, since $E_{00}$ is well below $k_BT=6.6$ meV. The thin top of the barrier explains it. There the barrier falls linearly with slope $2u/W$, and an electron at energy $\delta$ below the top has the exponent
\begin{equation}
2\int_0^{\delta W/2u}\frac{\sqrt{2m(\delta-2ux/W)}}{\hbar}\,dx
=\frac23\,\frac{u}{E_{00}}\left(\frac{\delta}{u}\right)^{3/2}.
\end{equation}
With $u=0.10-0.039=0.061$ eV, the exponent reaches one at $\delta\approx6$ meV, close to $k_BT$. Electrons this far below the top are more numerous than those above it and still cross readily. WKB neglects reflection above the barrier and is least reliable near its top. Solving the one-dimensional Schr\"odinger equation with an abrupt step into a free-electron metal of Fermi energy 2 to 11 eV, matching $\psi$ and $\psi'/m$, gives 0.2 to 0.4 at $10^{15}\ \mathrm{cm^{-3}}$ and 0.4 to 0.9 at $10^{16}\ \mathrm{cm^{-3}}$; other metal bands give other values. This one-dimensional model ignores the in-plane wave vector of the four light-mass valleys, which costs about 3.7 eV in a free-electron metal; if it is conserved, a Fermi energy of 2 eV blocks these valleys and the factors drop to about 0.05. For such a bare step, reflection outweighs tunnelling at light doping and raises $\rho_c$. It also reflects slow electrons more strongly, so that for a flat barrier it multiplies $R$ by 1.6 to 1.8. Both results depend on the abruptness of the step. Adding the image potential discussed below, cut off at 0.1 to 0.3 nm from the metal, smooths the step and lowers the barrier: the factors become 0.8 to 1.6 at $10^{15}\ \mathrm{cm^{-3}}$ and 1.6 to 3.6 at $10^{16}\ \mathrm{cm^{-3}}$, and the flat-barrier multiplier of $R$ falls to 1.1 to 1.2.

\subsection*{A conflict over doping}

At 300 K the bulk band edge coincides with the barrier top at $N=5.7\times10^{17}\ \mathrm{cm^{-3}}$. A depleted contact needs heavier doping than this, but at this density tunnelling already divides the 77 K resistivity by about 700 with complete ionization, or by about 70 with donor freeze-out. Partial ionization also moves the flat-band density, to about $7\times10^{17}\ \mathrm{cm^{-3}}$ for the single donor level and to about $1.1\times10^{18}\ \mathrm{cm^{-3}}$ if the excited valley-orbit levels remain discrete, in which case the 300 K contact at $10^{18}\ \mathrm{cm^{-3}}$ is not depleted. At $10^{18}\ \mathrm{cm^{-3}}$, where tunnelling divides the 300 K value by 1.47, the ratio falls to
\begin{equation}
R\approx2.86\times10^5\times\frac{1.47}{3.37\times10^3}\approx10^2.
\end{equation}

This value is uncertain by roughly a factor of ten either way. Partial ionization with mobile electrons raises it to about $2\times10^3$. Adding the image force discussed below to the tunnelling barrier lowers it to about 20 with complete ionization, and to about $3\times10^2$ with partial ionization. At 300 K the band bending is about 15 meV, less than $k_BT$ and less than the image-force lowering (29 meV from the depletion field, about 20 meV once mobile electrons are included; with partial ionization the bending is about 8 meV and the lowering about 15 meV), so the depletion barrier is a crude description there.

Lighter doping suppresses tunnelling but leaves the 300 K contact in accumulation. At $10^{16}\ \mathrm{cm^{-3}}$ the bulk band edge is 0.205 eV above the Fermi level, higher than the barrier. Equation~(\ref{eq:rho}) can still describe the interface, with $V$ the Fermi-level difference across it, but a measurement also contains the series resistance of the semiconductor. For a typical mobility near $1200\ \mathrm{cm^2\,V^{-1}\,s^{-1}}$, the 300 K value of $\rho_c$ equals the resistance of only about 2 nm of bulk silicon at this doping, and an electron that crosses without scattering must clear the 0.205 eV edge, for which Eq.~(\ref{eq:rho}) gives $7\times10^{-6}\ \Omega\,\mathrm{cm^2}$ with $A=112$, or $3\times10^{-6}\ \Omega\,\mathrm{cm^2}$ with the value 247 implied by the valley masses that fix this edge. The interface value is then hardly observable.

\subsection*{Image force}

Suppose 0.10 eV is the barrier before image-force lowering. In an interface field $F$, an electron at distance $x$ has its potential energy lowered by $qFx+q^2/(16\pi\varepsilon x)$. This sum is smallest at $x=\sqrt{q/(16\pi\varepsilon F)}$, where its two terms are equal, so the barrier top falls by
\begin{equation}
\Delta\phi=2qFx=q\sqrt{\frac{qF}{4\pi\varepsilon}}.
\end{equation}
At 77 K and $10^{16}\ \mathrm{cm^{-3}}$, $F=0.0137$ MV/cm and $\Delta\phi=13$ meV, which divides $\rho_c$ by 7.1. If the 300 K value is left unchanged, $R$ drops to about $4\times10^4$. This factor should not simply be multiplied by the tunnelling factor, because both describe passage near the same barrier top: WKB tunnelling through the image-lowered barrier gives a joint factor of about 10, against about 17 for the product. Both values neglect reflection at the metal; with the free-electron step considered above the joint factor is only 1.6 to 3.6. These numbers assume complete ionization; with donor freeze-out the field is about 0.012 MV/cm, the lowering 12 meV, its factor about 6 and the joint factor about 8.

\subsection*{Comparison with silicide contacts}

A barrier of 0.10 eV is low for a silicide on n-type silicon, where several tenths of an eV are typical as a rough guide; dopant segregation at the interface is one way to seek such a low effective value. The problem prescribes a Richardson constant of 112, whereas the valley masses above give 247. Using 247 at both temperatures would multiply each resistivity by 0.45 and leave $R$ unchanged. Source and drain contacts are usually doped far above $10^{18}\ \mathrm{cm^{-3}}$, so the assumption of no tunnelling fails for them. The estimates at $10^{18}\ \mathrm{cm^{-3}}$ already lower $R$ by a factor between about $10^2$ and $10^4$, depending on donor ionization and the image force. The value $3\times10^5$ belongs to the ideal thermionic interface and is not a forecast for such a device.

\section*{Values computed for the example and the checks}
\begin{verbatim}
barrier = 0.10 eV; Richardson constant = 112 A/cm^2/K^2
Richardson effective mass = 0.932 m0
k = 8.617333e-05 eV/K
T = 300 K: kT = 25.852 meV, phi/kT = 3.868, rho_c = 1.227e-07 ohm cm^2
T = 200 K: kT = 17.235 meV, phi/kT = 5.802, rho_c = 1.274e-06 ohm cm^2
T = 150 K: kT = 12.926 meV, phi/kT = 7.736, rho_c = 1.175e-05 ohm cm^2
T = 100 K: kT = 8.617 meV, phi/kT = 11.605, rho_c = 8.432e-04 ohm cm^2
T = 77 K: kT = 6.635 meV, phi/kT = 15.071, rho_c = 3.506e-02 ohm cm^2
prefactor T_warm/T_cold = 3.896
exponent difference = 11.203
exponential factor = 7.332e+04
resistivity ratio, formula = 2.857e+05
resistivity ratio, numerical flux = 2.857e+05
d ln(ratio)/d(phi) = 112.0 per eV
ratio for barrier 0.09 eV = 9.319e+04
ratio for barrier 0.11 eV = 8.758e+05
Fermi statistics change rho_c at 300 K by 1 %
Fermi statistics change rho_c at 77 K by 1.4e-05 %
bias for 10 % excess over Ohm's law at 300 K = 4.85 mV
bias for 10 % excess over Ohm's law at 77 K = 1.25 mV
silicon masses: 0.19, 0.92 m0; permittivity 11.7
Richardson constant from (100) valley masses = 247 A/cm^2/K^2
doping for flat bands at 300 K = 5.69e+17 cm^-3
N = 1.00e+14 cm^-3, 77 K: E00(light) = 0.125 meV, tunnelling divides rho_c by 1.14
N = 1.00e+15 cm^-3, 77 K: E00(light) = 0.394 meV, tunnelling divides rho_c by 1.41
N = 1.00e+16 cm^-3, 77 K: E00(light) = 1.245 meV, tunnelling divides rho_c by 2.47
N = 1.00e+17 cm^-3, 77 K: E00(light) = 3.938 meV, tunnelling divides rho_c by 15.4
N = 5.69e+17 cm^-3, 77 K: E00(light) = 9.395 meV, tunnelling divides rho_c by 694
N = 1.00e+18 cm^-3, 77 K: E00(light) = 12.453 meV, tunnelling divides rho_c by 3.37e+03
N = 1e18 cm^-3, 300 K: tunnelling divides rho_c by 1.47
N = 1e18 cm^-3: ratio with tunnelling = 1.24e+02
N = 1e16 cm^-3: bulk band edge above Fermi level = 0.205 eV at 300 K, 0.039 eV at 77 K
N = 1e16 cm^-3, 77 K: depletion width = 88.8 nm, field = 0.0137 MV/cm
image-force lowering there = 13.0 meV; it divides rho_c by 7.10
\end{verbatim}
